# External dipole of a regularised cylindrical thermal cloak: a program that tests the result

```python
# Result under test: a cylindrical thermal cloak a<r<b, made by a radial map
# r'=f(r) with f(a)=eps, f(b)=b, leaves the exterior field
#     T = G (r + D/r) cos(theta),  D = eps^2 (k0-kc)/(k0+kc),  |D| <= eps^2,
# for a uniform core of conductivity kc in a plate of conductivity k0.
# For any passive core D is a symmetric tensor with eigenvalues in
# [-eps^2, eps^2], equal to (eps/a)^2 times the tensor of the bare core.
# Lengths are in metres inside the program; dipoles are printed in mm^2.
import numpy as np
from scipy.constants import sigma
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import iv, ivp, kv, kvp

a, b, eps0 = 10e-3, 20e-3, 2e-3
k0 = 15.0                 # W/(m K), rough stainless steel
gradient = 0.5            # K/mm
thickness = 5e-3          # plate thickness
MM2 = 1e6


def radial_map(kind, eps):
    """Return f(r) and its derivative for the linear or power map."""
    if kind == "linear":
        slope = (b - eps) / (b - a)
        return (lambda r: eps + slope * (r - a)), (lambda r: slope)
    p = np.log(b / eps) / np.log(b / a)
    return (lambda r: b * (r / b)**p), (lambda r: p * (r / b)**(p - 1))


def cloak_tensor(kind, eps, r):
    """Radial and angular conductivity divided by k0."""
    f, df = radial_map(kind, eps)
    return f(r) / (r * df(r)), r * df(r) / f(r)


def formula(eps, kc):
    return -eps**2 if np.isinf(kc) else eps**2 * (k0 - kc) / (k0 + kc)


# Conductivity tensor from a finite-difference Jacobian of the Cartesian map
for kind in ("linear", "power"):
    f, _ = radial_map(kind, eps0)

    def forward(x):
        rv = np.hypot(*x)
        r = brentq(lambda s: f(s) - rv, a, b, xtol=1e-15)
        return r * x / rv

    point = np.array([5e-3, 4e-3])
    step = 1e-5
    J = np.column_stack([(forward(point + step * e) - forward(point - step * e))
                         / (2 * step) for e in np.eye(2)])
    tensor = J @ J.T / np.linalg.det(J)
    er = point / np.hypot(*point)
    et = np.array([-er[1], er[0]])
    kr, kt = cloak_tensor(kind, eps0, np.hypot(*forward(point)))
    assert abs(er @ tensor @ er / kr - 1) < 1e-4
    assert abs(et @ tensor @ et / kt - 1) < 1e-4
    assert abs(er @ tensor @ et) < 1e-4


def integrate_cloak(kind, eps, kc, loss=0.0):
    """Integrate temperature R and scaled flux r k_r R'/k0 from a to b.
    loss is the heat lost per volume and kelvin, W/(m^3 K)."""
    start = [0.0, 1.0] if np.isinf(kc) else [1.0, kc / k0]

    def rhs(r, s):
        kr, kt = cloak_tensor(kind, eps, r)
        return [s[1] / (r * kr), kt * s[0] / r + loss / k0 * r * s[0]]

    sol = solve_ivp(rhs, (a, b), start, method="DOP853", rtol=1e-11, atol=1e-13)
    assert sol.success
    return start[0], sol.y[0, -1], sol.y[1, -1]


def ideal_response(kind, eps, kc):
    """Dipole D and core gradient divided by the applied gradient."""
    Ra, Rb, flux = integrate_cloak(kind, eps, kc)
    amplitude = (Rb + flux) / (2 * b)
    return b**2 * (Rb - flux) / (Rb + flux), Ra / (a * amplitude)


for kind in ("linear", "power"):
    for eps in (0.5e-3, 2e-3, 5e-3):
        for kc in (0.0, 0.03, 7.0, 15.0, 400.0, 1e5, np.inf):
            D, core = ideal_response(kind, eps, kc)
            expected = 0.0 if np.isinf(kc) else eps / a * 2 * k0 / (k0 + kc)
            assert abs(D - formula(eps, kc)) < 1e-5 * eps**2
            assert abs(core - expected) < 1e-6
            assert abs(D) <= eps**2 * (1 + 1e-5)

# Two-dimensional solution in physical space: spectral in angle, cells in r.
# The matrix P turns the temperature on a circle into r k_r dT/dr / k0.
n_angle = 31
theta = 2 * np.pi * np.arange(n_angle) / n_angle
order = np.fft.fftfreq(n_angle, 1 / n_angle)
identity = np.eye(n_angle)
fourier = np.fft.fft(identity, axis=0)
derivative = np.fft.ifft(1j * order[:, None] * fourier, axis=0).real
host = np.fft.ifft(np.abs(order)[:, None] * fourier, axis=0).real


def march(P, r_in, r_out, cells, conductivity):
    dr = (r_out - r_in) / cells
    for r in r_in + dr * (np.arange(cells) + 0.5):
        kr, kt = conductivity(r)
        half = dr / (2 * r * kr) * np.ones(n_angle)
        P = np.linalg.solve(identity + P * half, P)
        weight = (kt * np.ones(n_angle))[:, None]
        P = P + dr / r * derivative.T @ (weight * derivative)
        P = np.linalg.solve(identity + P * half, P)
    return P


def dipole_tensor(P, radius):
    waves = np.column_stack([np.cos(theta), np.sin(theta)])
    applied = radius * waves
    fix_mean = np.ones((n_angle, n_angle)) / n_angle
    total = np.linalg.solve(P + host + fix_mean, 2 * host @ applied)
    return radius * 2 / n_angle * waves.T @ (total - applied)


def lopsided_core(r):
    s = r / a
    k = np.exp(3 * s * np.cos(theta) + s**2 * np.sin(2 * theta))
    return k, k * (1 + 2 * s**2)


zero = np.zeros((n_angle, n_angle))
uniform = march(zero, 0, a, 300, lambda r: (400 / k0, 400 / k0))
bare_uniform = dipole_tensor(uniform, a)
assert np.allclose(bare_uniform, formula(a, 400.0) * np.eye(2),
                   rtol=0, atol=1e-3 * a**2)

core_map = march(zero, 0, a, 300, lopsided_core)
bare = dipole_tensor(core_map, a)
cloaked = {}
for cells in (400, 800):
    outer = march(core_map, a, b, cells,
                  lambda r: cloak_tensor("linear", eps0, r))
    cloaked[cells] = dipole_tensor(outer, b)
mesh_shift = np.max(np.abs(cloaked[800] - cloaked[400]))
eig_bare = np.linalg.eigvalsh((bare + bare.T) / 2)
eig_cloaked = np.linalg.eigvalsh((cloaked[800] + cloaked[800].T) / 2)
assert abs(bare[0, 1] - bare[1, 0]) < 1e-6 * a**2
assert np.max(np.abs(eig_bare)) < a**2
assert np.max(np.abs(eig_cloaked)) < eps0**2
assert np.max(np.abs(cloaked[800] - (eps0 / a)**2 * bare)) < 2e-3 * eps0**2
assert mesh_shift < 2e-3 * eps0**2

# Laminate of two isotropic materials, uniform in ln r
p = np.log(b / eps0) / np.log(b / a)
k_high = k0 * (p + np.sqrt(p**2 - 1))
k_low = k0 * (p - np.sqrt(p**2 - 1))


def laminate_dipole(kc, cells, bond=0.0, scale=1.0):
    """Exact layer-by-layer dipole; bond is a resistance in m^2 K/W at every
    change of material; scale multiplies both layer conductivities."""
    width = np.log(b / a) / cells
    r, y = a, kc              # y = r k dR/dr / R
    y = y / (1 + bond * y / r)
    for _ in range(cells):
        for index, (k, part) in enumerate(((k_high, 0.25), (k_low, 0.5),
                                           (k_high, 0.25))):
            k = k * scale
            q = (k - y) / (k + y) * np.exp(-2 * part * width)
            y = k * (1 - q) / (1 + q)
            r *= np.exp(part * width)
            if index < 2:
                y = y / (1 + bond * y / r)
    y = y / (1 + bond * y / r)
    return b**2 * (k0 - y) / (k0 + y)


for kc in (0.0, 400.0):
    error = {n: abs(laminate_dipole(kc, n) - formula(eps0, kc))
             for n in (20, 80, 320)}
    assert error[80] < error[20] / 8
    assert error[320] < 0.01 * eps0**2

layered = laminate_dipole(0.0, 10)
bond_shift = {R: laminate_dipole(0.0, 10, bond=R) - layered
              for R in (1e-6, 1e-5)}
assert 0 < bond_shift[1e-6] < bond_shift[1e-5]
mismatch = 0.01
mismatch_shift = laminate_dipole(0.0, 10, scale=1 + mismatch) - layered
assert abs(mismatch_shift / (-b**2 * mismatch / 2) - 1) < 0.05


def lossy_dipole(h):
    """Void core; both plate faces lose heat with coefficient h, W/(m^2 K),
    to surroundings at the temperature of the plate centre."""
    loss = 2 * h / thickness
    _, R, flux = integrate_cloak("power", eps0, 0.0, loss)
    kap = np.sqrt(loss / k0)
    x = kap * b
    grow, dgrow = 2 / kap * iv(1, x), 2 * ivp(1, x)
    decay, ddecay = kap * kv(1, x), kap**2 * kvp(1, x)
    return -(b * dgrow * R - flux * grow) / (b * ddecay * R - flux * decay)


assert abs(lossy_dipole(1e-6) - eps0**2) < 1e-4 * eps0**2
emissivity, temperature, h_air = 0.1, 300.0, 10.0
h_rad = 4 * emissivity * sigma * temperature**3
rad_shift = lossy_dipole(h_rad) - eps0**2
air_shift = lossy_dipole(h_air) - eps0**2

print(f"a, b, eps = {a*1e3:.1f}, {b*1e3:.1f}, {eps0*1e3:.1f} mm")
print(f"plate conductivity k0 = {k0:.1f} W/(m K), thickness {thickness*1e3:.1f} mm")
print(f"applied gradient G = {gradient:.2f} K/mm")
print(f"bound eps^2 = {eps0**2*MM2:.3f} mm^2; bare bound a^2 = {a**2*MM2:.1f} mm^2")
print(f"reduction factor (a/eps)^2 = {(a/eps0)**2:.1f}")
print("Integrated radial equation, linear map:")
for name, kc in (("void", 0.0), ("foam-like", 0.03), ("steel-like", 15.0),
                 ("copper-like", 400.0), ("perfect conductor", np.inf)):
    D, core = ideal_response("linear", eps0, kc)
    print(f" {name}: kc={kc:g} W/(m K), D={D*MM2+0.0:.4f} mm^2, "
          f"core gradient={core*gradient:.5f} K/mm")
for eps in (1e-3, 2e-3, 4e-3):
    D = ideal_response("linear", eps, 0.0)[0]
    print(f" void core, eps={eps*1e3:.0f} mm: D={D*MM2:.4f} mm^2")
edge = gradient * eps0**2 * MM2 / (b * 1e3)
edge_bare = gradient * a**2 * MM2 / (b * 1e3)
print(f"largest dipole disturbance at r=b, cloaked: {edge:.4f} K")
print(f"largest dipole disturbance at r=b, bare core: {edge_bare:.4f} K")
print("Lopsided anisotropic core, two-dimensional solver:")
print(f" bare dipole eigenvalues = {eig_bare[0]*MM2:.3f}, {eig_bare[1]*MM2:.3f} mm^2")
print(f" cloaked eigenvalues = {eig_cloaked[0]*MM2:.4f}, {eig_cloaked[1]*MM2:.4f} mm^2")
print(f" shift on doubling cloak mesh = {mesh_shift*MM2:.2e} mm^2")
for r, place in ((a, "inner"), (b, "outer")):
    kr, kt = cloak_tensor("linear", eps0, r)
    print(f"linear map, {place} edge: k_r={kr*k0:.3f}, k_theta={kt*k0:.3f} W/(m K)")
print(f"power map: exponent p={p:.4f}, k_r={k0/p:.3f}, k_theta={k0*p:.3f} W/(m K)")
print(f"laminate: k_high={k_high:.2f}, k_low={k_low:.3f} W/(m K)")
for n in (5, 10, 20, 40):
    print(f" {n} cells: D(void)={laminate_dipole(0.0, n)*MM2:.3f}, "
          f"D(copper-like)={laminate_dipole(400.0, n)*MM2:.3f} mm^2")
print("Neglected effects, void core, change of D:")
print(f" ten cells instead of ideal cloak: {(layered-eps0**2)*MM2:.3f} mm^2")
for R, shift in bond_shift.items():
    print(f" bond resistance {R:.0e} m^2 K/W, ten cells: {shift*MM2:.3f} mm^2")
print(f" cloak conductivities {mismatch*100:.0f} % high: {mismatch_shift*MM2:.3f} mm^2")
print(f" radiation, emissivity {emissivity}, {temperature:.0f} K, "
      f"h={h_rad:.3f} W/(m^2 K): {rad_shift*MM2:.3f} mm^2")
print(f" air convection, h={h_air:.0f} W/(m^2 K): {air_shift*MM2:.3f} mm^2")
print(f" through-thickness ratio h t/k_low in air = {h_air*thickness/k_low:.4f}")
print(f" temperature span across cloak 2bG = {2*b*1e3*gradient:.1f} K")
print("tests ok")
```

It prints:

```
a, b, eps = 10.0, 20.0, 2.0 mm
plate conductivity k0 = 15.0 W/(m K), thickness 5.0 mm
applied gradient G = 0.50 K/mm
bound eps^2 = 4.000 mm^2; bare bound a^2 = 100.0 mm^2
reduction factor (a/eps)^2 = 25.0
Integrated radial equation, linear map:
 void: kc=0 W/(m K), D=4.0000 mm^2, core gradient=0.20000 K/mm
 foam-like: kc=0.03 W/(m K), D=3.9840 mm^2, core gradient=0.19960 K/mm
 steel-like: kc=15 W/(m K), D=0.0000 mm^2, core gradient=0.10000 K/mm
 copper-like: kc=400 W/(m K), D=-3.7108 mm^2, core gradient=0.00723 K/mm
 perfect conductor: kc=inf W/(m K), D=-4.0000 mm^2, core gradient=0.00000 K/mm
 void core, eps=1 mm: D=1.0000 mm^2
 void core, eps=2 mm: D=4.0000 mm^2
 void core, eps=4 mm: D=16.0000 mm^2
largest dipole disturbance at r=b, cloaked: 0.1000 K
largest dipole disturbance at r=b, bare core: 2.5000 K
Lopsided anisotropic core, two-dimensional solver:
 bare dipole eigenvalues = -35.893, 5.456 mm^2
 cloaked eigenvalues = -1.4356, 0.2184 mm^2
 shift on doubling cloak mesh = 5.17e-04 mm^2
linear map, inner edge: k_r=1.667, k_theta=135.000 W/(m K)
linear map, outer edge: k_r=8.333, k_theta=27.000 W/(m K)
power map: exponent p=3.3219, k_r=4.515, k_theta=49.829 W/(m K)
laminate: k_high=97.35, k_low=2.311 W/(m K)
 5 cells: D(void)=-0.781, D(copper-like)=-8.767 mm^2
 10 cells: D(void)=2.781, D(copper-like)=-4.999 mm^2
 20 cells: D(void)=3.694, D(copper-like)=-4.034 mm^2
 40 cells: D(void)=3.923, D(copper-like)=-3.792 mm^2
Neglected effects, void core, change of D:
 ten cells instead of ideal cloak: -1.219 mm^2
 bond resistance 1e-06 m^2 K/W, ten cells: 0.813 mm^2
 bond resistance 1e-05 m^2 K/W, ten cells: 7.892 mm^2
 cloak conductivities 1 % high: -1.990 mm^2
 radiation, emissivity 0.1, 300 K, h=0.612 W/(m^2 K): 0.178 mm^2
 air convection, h=10 W/(m^2 K): 2.989 mm^2
 through-thickness ratio h t/k_low in air = 0.0216
 temperature span across cloak 2bG = 20.0 K
tests ok
```
